# Combined Phonon and Impurity Mobility: the Debye–Conwell Formula and Matthiessen's Estimate: a program that tests the result

```python
# Result under test (acoustic phonons + ionised impurities, frozen logarithm):
#   mu = mu_L*{1 + X^2*[Ci(X)*cos(X) + (Si(X)-pi/2)*sin(X)]}, X^2 = 6*mu_L/mu_I,
# and mu < mu_L*mu_I/(mu_L+mu_I), Matthiessen's estimate.
# mu_L, mu_I: mobilities of phonons alone and impurities alone;
# x = E/kT; Lambda: Coulomb logarithm of a Debye-screened ion (Born approximation).
# The band is a model with round parameters. SI units inside unless a name says nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import sici, gamma, spherical_jn, spherical_yn

q_e, hbar, k_B, m_0 = const.e, const.hbar, const.k, const.m_e
temperature = 100.0
mass_ratio = 0.30
mass = mass_ratio * m_0
eps_r = 11.7
eps = eps_r * const.epsilon_0
deformation_eV = 9.0
deformation = deformation_eV * q_e
density = 2300.0
sound = 9000.0
ion_density = 1e22
valleys = 6
kT = k_B * temperature

# Midpoint grid in sqrt(x) for averages over the carrier distribution.
n_grid = 40000
root = (np.arange(n_grid) + 0.5) * 7.5 / n_grid
x_grid = root**2
weight = x_grid**1.5 * np.exp(-x_grid) * 2 * root * 7.5 / n_grid / gamma(2.5)


def mobility(rate):
    return q_e / mass * np.sum(weight / rate)


def wavenumber(x):
    return np.sqrt(2 * mass * x * kT) / hbar


def phonon_rate(x):
    return (np.sqrt(2) * mass**1.5 * deformation**2 * kT * np.sqrt(x * kT)
            / (np.pi * hbar**4 * density * sound**2))


def debye_length(n):
    return np.sqrt(eps * kT / (q_e**2 * n))


def coulomb_log(x, n):
    b2 = 4 * wavenumber(x)**2 * debye_length(n)**2
    return np.log1p(b2) - b2 / (1 + b2)


def impurity_rate(x, n, log_value):
    return (n * q_e**4 * log_value
            / (16 * np.pi * np.sqrt(2 * mass) * eps**2 * (x * kT)**1.5))


def combined_factor(X):
    si, ci = sici(X)
    return 1 + X**2 * (ci * np.cos(X) + (si - np.pi / 2) * np.sin(X))


def lattice_mobility():
    return (2 * np.sqrt(2 * np.pi) * q_e * hbar**4 * density * sound**2
            / (3 * mass**2.5 * kT**1.5 * deformation**2))


def ion_mobility(n):
    return (128 * np.sqrt(2 * np.pi) * eps**2 * kT**1.5
            / (q_e**3 * np.sqrt(mass) * n * coulomb_log(3.0, n)))


# The integral behind the formula, by adaptive quadrature.
for X in (0.1, 0.7, 2.0, 6.0, 15.0):
    value = quad(lambda x: x**3 * np.exp(-x) / (x**2 + X**2), 0, 60,
                 epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    assert abs(value / combined_factor(X) - 1) < 1e-8

# Drift velocity from the shifted distribution, integrated over velocity space.
X_test = 1.7
u_z = (np.arange(1200) + 0.5) * 0.01 - 6.0
u_p = (np.arange(600) + 0.5) * 0.01
UZ, UP = np.meshgrid(u_z, u_p)
energy = UZ**2 + UP**2
step = 1e-4
slope = (np.exp(-(UZ + step)**2 - UP**2)
         - np.exp(-(UZ - step)**2 - UP**2)) / (2 * step)
tau = energy**1.5 / (energy**2 + X_test**2)
drift = -np.sum(UP * UZ * tau * slope) / np.sum(UP * np.exp(-energy))
assert abs(drift / (combined_factor(X_test) / gamma(2.5)) - 1) < 1e-3


# Phonon momentum-loss rate with true phonon energies and occupations;
# the elastic constant density*speed^2 is held fixed when the speed changes.
def inelastic_phonon_rate(x, speed):
    k = wavenumber(x)
    s = mass * speed / (hbar * k)
    rho = density * sound**2 / speed**2

    def occupation(y):
        return 1 / np.expm1(hbar * speed * y * k / kT)

    absorb = quad(lambda y: y**3 * (y / 2 - s) * occupation(y),
                  1e-9, 2 * (1 + s))[0]
    emit = quad(lambda y: y**3 * (y / 2 + s) * (occupation(y) + 1),
                1e-9, 2 * (1 - s))[0]
    front = deformation**2 * mass * k**2 / (4 * np.pi * rho * speed * hbar**2)
    return front * (absorb + emit)


for x in (0.5, 2.0, 5.0):
    slow = inelastic_phonon_rate(x, sound / 100)
    assert abs(slow / phonon_rate(x) - 1) < 5e-3
inelastic_ratio = inelastic_phonon_rate(2.0, sound) / phonon_rate(2.0)

# Partial waves for a screened ion; charge > 0 attracts. Lengths in nm.
bohr = 4 * np.pi * eps * hbar**2 / (mass * q_e**2)
bohr_nm = bohr * 1e9
screen_nm = debye_length(ion_density) * 1e9
x_nodes = np.array([0.5, 1.0, 2.0, 3.0, 5.0, 8.0])


def transport_cross_section(charge):
    k = wavenumber(x_nodes)[:, None] * 1e-9
    ell = np.arange(141)[None, :]
    h = 8e-4
    radii = np.exp(np.arange(np.log(1e-3), np.log(12 * screen_nm), h))
    centrifugal = (ell + 0.5)**2

    def numerov_term(r):
        pull = 2 * charge * r / bohr_nm * np.exp(-r / screen_nm)
        return h**2 / 12 * (centrifugal - (r * k)**2 - pull)

    ratio = np.exp((ell + 0.5) * h) * np.ones_like(k)
    for r in radii[1:-1]:
        T = numerov_term(r)
        ratio = (2 + 10 * T) / (1 - T) - 1 / ratio
    r1, r2 = radii[-2], radii[-1]
    wave_ratio = ratio * (1 - numerov_term(r1)) / (1 - numerov_term(r2))
    wave_ratio = wave_ratio * np.sqrt(r2 / r1)
    top = (r2 * spherical_jn(ell, k * r2)
           - wave_ratio * r1 * spherical_jn(ell, k * r1))
    bottom = (r2 * spherical_yn(ell, k * r2)
              - wave_ratio * r1 * spherical_yn(ell, k * r1))
    phase = np.arctan(top / bottom)
    terms = (ell[:, :-1] + 1) * np.sin(phase[:, :-1] - phase[:, 1:])**2
    return 4 * np.pi / k[:, 0]**2 * terms.sum(axis=1)


speed_nodes = hbar * wavenumber(x_nodes) / mass
born_rate = impurity_rate(x_nodes, ion_density,
                          coulomb_log(x_nodes, ion_density))
weak = 0.01
# Averaging both signs of charge removes the odd corrections to Born.
weak_sigma = 0.5 * (transport_cross_section(weak)
                    + transport_cross_section(-weak)) / weak**2
weak_rate = ion_density * speed_nodes * weak_sigma * 1e-18
assert np.max(np.abs(weak_rate / born_rate - 1)) < 0.01
full_rate = ion_density * speed_nodes * transport_cross_section(1.0) * 1e-18
born_ratio = full_rate / born_rate

# Worked example: closed formula against the integrated microscopic rates.
mu_L = lattice_mobility()
rate_L = phonon_rate(x_grid)
assert abs(mobility(rate_L) / mu_L - 1) < 1e-5


def evaluate(n):
    mu_I = ion_mobility(n)
    X = np.sqrt(6 * mu_L / mu_I)
    mu = mu_L * combined_factor(X)
    matthiessen = 1 / (1 / mu_L + 1 / mu_I)
    frozen = impurity_rate(x_grid, n, coulomb_log(3.0, n))
    running = impurity_rate(x_grid, n, coulomb_log(x_grid, n))
    assert abs(mobility(frozen) / mu_I - 1) < 1e-5
    assert abs(mobility(rate_L + frozen) / mu - 1) < 1e-5
    mu_run = mobility(rate_L + running)
    mu_I_run = mobility(running)
    matth_run = 1 / (1 / mu_L + 1 / mu_I_run)
    assert mu < matthiessen and mu_run < matth_run
    return mu_I, X, mu, matthiessen, mu_run, mu_I_run, matth_run


mu_I, X, mu, mu_M, mu_run, mu_I_run, mu_M_run = evaluate(ion_density)
frozen = impurity_rate(x_grid, ion_density, coulomb_log(3.0, ion_density))
running = impurity_rate(x_grid, ion_density, coulomb_log(x_grid, ion_density))

# Inequality over a wide range, equality control, and limiting forms.
X_scan = np.logspace(-2, 2, 400)
assert np.all(combined_factor(X_scan) * (1 + X_scan**2 / 6) < 1)
same_shape = 0.4 * rate_L
control = mobility(rate_L + same_shape)
control_M = 1 / (1 / mobility(rate_L) + 1 / mobility(same_shape))
assert abs(control / control_M - 1) < 1e-10
small, large = 0.01, 60.0
small_loss = -small**2 * (np.log(small) + np.euler_gamma - np.pi * small / 2)
assert abs((1 - combined_factor(small)) / small_loss - 1) < 1e-3
large_form = 6 / large**2 * (1 - 20 / large**2)
assert abs(combined_factor(large) / large_form - 1) < 1e-3
best = minimize_scalar(lambda z: combined_factor(z) * (1 + z**2 / 6),
                       bounds=(0.1, 20), method="bounded",
                       options={"xatol": 1e-8})
X_one_percent = np.sqrt(0.06)
loss_one_percent = 1 - combined_factor(X_one_percent)
peak = x_grid[np.argmax(x_grid**3 * np.exp(-x_grid) / (x_grid**2 + X**2))]
assert 1 < peak < 3

# Sizes of neglected effects.
# The fast electron-electron limit keeps Lambda frozen at x=3, which is too large
# for its average; with the running logarithm the drop is only about 20%.
# Neutral donors: only the spin-degenerate ground state is counted. Silicon's
# other 1s states would roughly double their density and the mobility loss.
mu_partial = mobility(rate_L + running * np.interp(
    np.log(x_grid), np.log(x_nodes), born_ratio))
mu_fast_ee = mu_L * gamma(2.5)**2 / (2 + X**2)
mean_rate = np.sum(weight * (rate_L + frozen))
assert abs(q_e / (mass * mean_rate) / mu_fast_ee - 1) < 1e-3
coupling_eV_cm, phonon_meV = 1e9, 60.0
coupling = coupling_eV_cm * 100 * q_e
quantum = phonon_meV * 1e-3 * q_e
n_phonon = 1 / np.expm1(quantum / kT)
E_grid = x_grid * kT
rate_iv = (coupling**2 * mass**1.5
           / (np.sqrt(2) * np.pi * density * hbar**2 * quantum)
           * (n_phonon * np.sqrt(E_grid + quantum)
              + (n_phonon + 1) * np.sqrt(np.maximum(E_grid - quantum, 0))))
mu_iv = mobility(rate_L + frozen + rate_iv)
N_c = valleys * 2 * (mass * kT / (2 * np.pi * hbar**2))**1.5
donor_meV = 45.0
neutral = ion_density**2 / (N_c / 2 * np.exp(-donor_meV * 1e-3 * q_e / kT))
mu_neutral = mobility(rate_L + frozen + 20 * bohr * hbar * neutral / mass)
m_t, m_l = 0.19, 0.92
m_cond = 3 / (1 / m_l + 2 / m_t)
m_dos = (m_l * m_t**2)**(1 / 3)
# Lambda is held at its isotropic value in this estimate.
mu_L_an = mu_L * mass_ratio**2.5 / (m_cond * m_dos**1.5)
mu_I_an = mu_I * mass_ratio**0.5 * m_dos**0.5 / m_cond
mu_an = mu_L_an * combined_factor(np.sqrt(6 * mu_L_an / mu_I_an))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def change(new, old):
    return 100 * (new / old - 1)


cm = 1e4
U = "cm2/Vs"
show("temperature", temperature, "K")
show("effective mass / electron mass", mass_ratio)
show("relative permittivity", eps_r)
show("deformation potential", deformation_eV, "eV")
show("mass density", density / 1000, "g/cm3")
show("sound speed", sound * 100, "cm/s")
show("ionised donors = electrons", ion_density * 1e-6, "cm^-3")
show("thermal energy kT", kT / q_e * 1000, "meV")
show("Debye length", screen_nm, "nm")
show("beta^2 at x=3", 4 * (wavenumber(3.0) * screen_nm * 1e-9)**2)
show("Lambda at x=3", coulomb_log(3.0, ion_density))
show("Lambda at x=1", coulomb_log(1.0, ion_density))
show("phonon-only mobility", mu_L * cm, U)
show("impurity-only mobility, frozen log", mu_I * cm, U)
show("X", X)
show("Ci(X)", sici(X)[1])
show("Si(X)", sici(X)[0])
show("mu/mu_L", combined_factor(X))
show("combined mobility", mu * cm, U)
show("Matthiessen mobility", mu_M * cm, U)
show("combined relative to Matthiessen", change(mu, mu_M), "%", 3)
show("lowest mu/mu_Matthiessen over all X", best.fun)
show("X at that lowest ratio", best.x)
show("mu_L/mu_I at that lowest ratio", best.x**2 / 6)
show("loss at mu_L/mu_I=0.01, formula", 100 * loss_one_percent, "%", 3)
show("loss at mu_L/mu_I=0.01, Matthiessen", 100 * (1 - 1 / 1.01), "%", 3)
show("peak of combined integrand, x", peak, "", 3)
show("impurity-only mobility, running log", mu_I_run * cm, U)
show("combined mobility, running log", mu_run * cm, U)
show("Matthiessen mobility, running log", mu_M_run * cm, U)
for n_cm in (1e15, 1e16, 1e17):
    row = evaluate(n_cm * 1e6)
    print(f"N={n_cm:.0e} cm^-3: X={row[1]:.3f}, mu={row[2]*cm:.0f}, "
          f"Matthiessen={row[3]*cm:.0f}, running log={row[4]*cm:.0f} {U}")
show("effective Bohr radius", bohr_nm, "nm")
show("Born parameter 1/(k a_B) at x=3", 1 / (wavenumber(3.0) * bohr), "", 3)
show("partial-wave/Born rate at x=1", born_ratio[1], "", 3)
show("partial-wave/Born rate at x=3", born_ratio[3], "", 3)
show("mobility change, partial waves", change(mu_partial, mu_run), "%", 2)
show("mobility, fast electron-electron limit, frozen log", mu_fast_ee * cm, U)
show("change in that limit, overstated by frozen log", change(mu_fast_ee, mu), "%", 3)
show("intervalley coupling (rough)", coupling_eV_cm, "eV/cm")
show("intervalley phonon energy (rough)", phonon_meV, "meV")
show("mobility change, intervalley phonons of that energy", change(mu_iv, mu), "%", 2)
show("donor binding energy (rough)", donor_meV, "meV")
show("neutral donors, ground state only", neutral * 1e-6, "cm^-3", 3)
show("mobility change, ground-state neutral donors", change(mu_neutral, mu), "%", 2)
print(f"rough transverse, longitudinal mass ratios: {m_t}, {m_l}")
show("mobility change, anisotropic mass", change(mu_an, mu), "%", 2)
show("inelastic/elastic phonon rate at x=2", inelastic_ratio)
show("electron density / N_c of six valleys", ion_density / N_c, "", 2)
show("field where drift = sound speed", sound / mu / 100, "V/cm", 3)
print("OK")
```

It prints:

```
temperature: 100 K
effective mass / electron mass: 0.3
relative permittivity: 11.7
deformation potential: 9 eV
mass density: 2.3 g/cm3
sound speed: 9e+05 cm/s
ionised donors = electrons: 1e+16 cm^-3
thermal energy kT: 8.617 meV
Debye length: 23.6 nm
beta^2 at x=3: 453.7
Lambda at x=3: 5.122
Lambda at x=1: 4.032
phonon-only mobility: 1.481e+04 cm2/Vs
impurity-only mobility, frozen log: 1.604e+04 cm2/Vs
X: 2.354
Ci(X): 0.3313
Si(X): 1.739
mu/mu_L: 0.3658
combined mobility: 5418 cm2/Vs
Matthiessen mobility: 7702 cm2/Vs
combined relative to Matthiessen: -29.6 %
lowest mu/mu_Matthiessen over all X: 0.7024
X at that lowest ratio: 2.145
mu_L/mu_I at that lowest ratio: 0.7665
loss at mu_L/mu_I=0.01, formula: 6.85 %
loss at mu_L/mu_I=0.01, Matthiessen: 0.99 %
peak of combined integrand, x: 2.11
impurity-only mobility, running log: 1.573e+04 cm2/Vs
combined mobility, running log: 5661 cm2/Vs
Matthiessen mobility, running log: 7630 cm2/Vs
N=1e+15 cm^-3: X=0.896, mu=10216, Matthiessen=13066, running log=10502 cm2/Vs
N=1e+16 cm^-3: X=2.354, mu=5418, Matthiessen=7702, running log=5661 cm2/Vs
N=1e+17 cm^-3: X=5.561, mu=1943, Matthiessen=2407, running log=2034 cm2/Vs
effective Bohr radius: 2.064 nm
Born parameter 1/(k a_B) at x=3: 1.07
partial-wave/Born rate at x=1: 0.695
partial-wave/Born rate at x=3: 0.844
mobility change, partial waves: 12 %
mobility, fast electron-electron limit, frozen log: 3471 cm2/Vs
change in that limit, overstated by frozen log: -35.9 %
intervalley coupling (rough): 1e+09 eV/cm
intervalley phonon energy (rough): 60 meV
mobility change, intervalley phonons of that energy: -1.4 %
donor binding energy (rough): 45 meV
neutral donors, ground state only: 7.78e+15 cm^-3
mobility change, ground-state neutral donors: -11 %
rough transverse, longitudinal mass ratios: 0.19, 0.92
mobility change, anisotropic mass: 11 %
inelastic/elastic phonon rate at x=2: 0.9745
electron density / N_c of six valleys: 0.0021
field where drift = sound speed: 166 V/cm
OK
```
